# Uniform density scaling of noninteracting kinetic, Hartree and exchange energies: verification in Python

```python
# Uniform scaling n_g(r) = g^3 n(g r):  Ts[n_g] = g^2 Ts[n], U[n_g] = g U[n], Ex[n_g] = g Ex[n].
# Ts = min kinetic energy over determinants with density n, U = Hartree energy,
# Ex = <Vee> - U in the minimizing determinant. Hartree atomic units.
# (a) one electron, symbolic. (b) 1s^2 2s^2 in v = -Z/(exp(r)-1), Z = 4: constrained search
# on a fixed grid with u1 = a cos(th), u2 = a sin(th), a^2 = 4 pi r^2 n / 2. (c) HCl, LDA.
import numpy as np, sympy as sp
from numpy.polynomial import chebyshev as C
from scipy.optimize import minimize
from scipy.linalg import eigh_tridiagonal, null_space
from scipy.constants import physical_constants
from pyscf import gto, dft, scf
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
gammas = [1.0, 0.5, 2.0]
close = lambda p, q, tol: abs(p - q) <= tol * abs(q)

# (a) one electron
rs, ss, gs = sp.symbols('r s g', positive=True)
n1 = gs**3 * sp.exp(-2*gs*rs) / sp.pi
rad = 4*sp.pi*rs**2*n1
Nh = sp.simplify(sp.integrate(rad, (rs, 0, sp.oo)))
Th = sp.simplify(sp.integrate(sp.simplify(4*sp.pi*rs**2*sp.diff(n1, rs)**2/(8*n1)), (rs, 0, sp.oo)))
inside = sp.integrate(rad.subs(rs, ss), (ss, 0, rs))
Uh = sp.simplify(sp.integrate(sp.powsimp(sp.expand(rad*inside/rs)), (rs, 0, sp.oo)))
assert Nh == 1
assert sp.simplify(Th - gs**2*Th.subs(gs, 1)) == 0 and sp.simplify(Uh - gs*Uh.subs(gs, 1)) == 0
print("(a) one electron: N =", Nh, "; Ts =", Th, "Ha; U =", Uh, "Ha; Ex = -U")

# (b) exact orbitals as sums c*exp(-b r), closed-form references at g = 1
Z = 4
R_ = sp.Rational
terms = [[(1, R_(7, 2)), (-1, R_(9, 2))], [(1, 1), (-R_(8, 3), 2), (R_(5, 3), 3)]]
eps, orb, Tex = [], [], 0
ys = sp.symbols('y', positive=True)
for t in terms:
    u = sum(c*ys**b for c, b in t)
    upp = sum(c*b**2*ys**b for c, b in t)
    e = sp.simplify((-upp/2 - Z*ys/(1 - ys)*u)/u)
    assert e.is_number
    nrm = sum(c*d/(b + f) for c, b in t for d, f in t)
    Tex += sum(c*d*b*f/(b + f) for c, b in t for d, f in t)/nrm
    eps.append(float(e))
    orb.append([(float(c/sp.sqrt(nrm)), float(b)) for c, b in t])
Tex = float(Tex)
prod = lambda p, q: [(c*d, b + f) for c, b in p for d, f in q]
coul = lambda p, q: sum(c*d*(np.log((b+f)/b)/f + np.log((b+f)/f)/b) for c, b in p for d, f in q)
p11, p12, p22 = prod(orb[0], orb[0]), prod(orb[0], orb[1]), prod(orb[1], orb[1])
assert abs(sum(c/b for c, b in p12)) < 1e-12
Uex = 2*(coul(p11, p11) + 2*coul(p11, p22) + coul(p22, p22))
Xex = -(coul(p11, p11) + 2*coul(p12, p12) + coul(p22, p22))
def density(r):
    y, om = np.exp(-r), -np.expm1(-r)
    u1 = orb[0][0][0]*y**3.5*om
    u2 = orb[1][0][0]*y*om*(1 - 5*y/3)
    return 2*(u1**2 + u2**2)/(4*np.pi*r**2)
print(f"(b) Z = {Z}, delta = 1 /bohr; norms of u1, u2: {orb[0][0][0]:.6f}, {orb[1][0][0]:.6f}")
print(f"exact eps1s = {eps[0]:.6f}, eps2s = {eps[1]:.6f}, gap = {eps[1]-eps[0]:.6f} Ha")
print(f"closed form g=1: Ts = {Tex:.6f}, U = {Uex:.6f}, Ex = {Xex:.6f} Ha")
print(f"closed form g=1: Ts = {Tex*EV:.3f}, U = {Uex*EV:.3f}, Ex = {Xex*EV:.3f} eV")

# finite differences in the potential g^2 v(g r) on one fixed grid (error of order h^2)
h = 0.002
rf = h*np.arange(1, 20001)
off = -0.5/h**2*np.ones(rf.size - 1)
for g in gammas:
    v = -g**2*Z/np.expm1(g*rf)
    es, us = eigh_tridiagonal(1/h**2 + v, off, select='i', select_range=(0, 1))
    ep = eigh_tridiagonal(1/h**2 + v + 1/rf**2, off, select='i', select_range=(0, 0))[0][0]
    rho_fd, rho_g = 2*(us**2).sum(1)/h, 4*np.pi*rf**2*g**3*density(g*rf)
    assert close(es[0], g**2*eps[0], 1e-3) and close(es[1], g**2*eps[1], 1e-3) and ep > es[1]
    assert np.abs(rho_fd - rho_g).max() < 1e-3*rho_g.max()
    print(f"FD g={g}: eps1s = {es[0]:.4f}, eps2s = {es[1]:.4f}, eps2p = {ep:.4f} Ha")

# fixed Chebyshev grid: cumulative integral, weights, derivative
N, M, Rmax, beta = 400, 80, 45.0, 5.0
x = -np.cos(np.pi*(np.arange(N) + 0.5)/N)
r = Rmax*np.expm1(beta*(x + 1)/2)/np.expm1(beta)
drdx = Rmax*beta/2*np.exp(beta*(x + 1)/2)/np.expm1(beta)
Vinv = C.chebvander(x, N - 1).T*2/N
Vinv[0] /= 2
Cint = C.chebint(np.eye(N), lbnd=-1, axis=0) @ Vinv
cum = (C.chebvander(x, N) @ Cint)*drdx
w = Cint.sum(0)*drdx
D = (C.chebvander(x, N - 2) @ C.chebder(np.eye(N), axis=0) @ Vinv)/drdx[:, None]
B0 = C.chebvander(x, M)[:, 1:]
B0p = (C.chebvander(x, M - 1) @ C.chebder(np.eye(M + 1), axis=0))[:, 1:]/drdx[:, None]
selfc = lambda f: 2*np.sum(w*f*(cum @ f)/r)
def exchange(a, th):
    u1, u2 = a*np.cos(th), a*np.sin(th)
    return -(selfc(u1*u1) + 2*selfc(u1*u2) + selfc(u2*u2))

ref = None
for g in gammas:
    a2 = 2*np.pi*r**2*g**3*density(g*r)
    a, wa = np.sqrt(a2), w*a2
    th0, th0p = np.pi/2*(cum @ a2), np.pi/2*a2
    _, sv, Vt = np.linalg.svd(np.sqrt(wa)[:, None]*B0p, full_matrices=False)
    keep = sv > 1e-8*sv[0]
    tr = Vt[keep].T/sv[keep]
    B, Bp = (B0 - wa @ B0/wa.sum()) @ tr, B0p @ tr
    P = lambda z: np.sum(wa*(th0p + Bp @ z)**2)
    dP = lambda z: 2*Bp.T @ (wa*(th0p + Bp @ z))
    con = lambda z: np.array([wa @ np.cos(2*(th0 + B @ z)), wa @ np.sin(2*(th0 + B @ z))])
    jac = lambda z: np.array([-2*B.T @ (wa*np.sin(2*(th0 + B @ z))), 2*B.T @ (wa*np.cos(2*(th0 + B @ z)))])
    z0 = np.zeros(B.shape[1])
    assert np.abs(con(z0)).max() < 1e-10
    z = minimize(P, z0, jac=dP, method='SLSQP', options={'ftol': 1e-13, 'maxiter': 600},
                 constraints={'type': 'eq', 'fun': con, 'jac': jac}).x
    lam = np.linalg.lstsq(jac(z).T, dP(z), rcond=None)[0]
    for _ in range(6):
        th, J = th0 + B @ z, jac(z)
        H = 2*Bp.T @ (wa[:, None]*Bp) + 4*B.T @ ((wa*(lam[0]*np.cos(2*th) + lam[1]*np.sin(2*th)))[:, None]*B)
        K = np.block([[H, -J.T], [J, np.zeros((2, 2))]])
        step = np.linalg.solve(K, -np.concatenate([dP(z) - J.T @ lam, con(z)]))
        z, lam = z + step[:-2], lam + step[-2:]
    ns = null_space(jac(z))
    assert np.abs(con(z)).max() < 1e-10 and np.abs(dP(z) - jac(z).T @ lam).max() < 1e-8
    assert np.linalg.eigvalsh(ns.T @ H @ ns).min() > 0
    Ne, TW = 2*wa.sum(), np.sum(w*(D @ a)**2)
    Ts, U, Ex, gap = TW + P(z), 0.5*selfc(2*a2), exchange(a, th0 + B @ z), np.hypot(*lam)
    TH, XH = TW + P(z0), exchange(a, th0)
    if ref is None:
        ref = (TH, XH)
    assert close(Ne, 4, 1e-10) and close(U, g*Uex, 1e-9)
    assert close(Ts, g**2*Tex, 1e-7) and close(Ex, g*Xex, 1e-5)
    assert close(gap, g**2*(eps[1] - eps[0]), 1e-5)
    assert TH > 1.001*Ts and not close(XH, Ex, 1e-3)
    assert close(TH, g**2*ref[0], 1e-8) and close(XH, g*ref[1], 1e-8)
    print(f"search g={g}: N = {Ne:.6f}, TW = {TW:.6f}, Pauli = {P(z):.6f} Ha")
    print(f"  Ts = {Ts:.6f}, U = {U:.6f}, Ex = {Ex:.6f}, gap = {gap:.6f} Ha")
    print(f"  ratios to g=1: Ts {Ts/Tex:.6f}, U {U/Uex:.6f}, Ex {Ex/Xex:.6f}")
    print(f"  Harriman start: T = {TH:.6f}, exchange = {XH:.6f} Ha")

# (c) HCl
bond = 2.4
def molecule(g, basis):
    return gto.M(atom=[('H', (0, 0, 0)), ('Cl', (0, 0, bond/g))], unit='Bohr', basis=basis, verbose=0)
mol = molecule(1.0, 'cc-pvdz')
mf = dft.RKS(mol)
mf.xc, mf.chkfile, mf.conv_tol = 'LDA_X,LDA_C_PW', None, 1e-10
Etot = mf.kernel()
assert mf.converged
dm = mf.make_rdm1()
dens = lambda m, pts: np.einsum('pi,pi->p', m.eval_gto('GTOval', pts) @ dm, m.eval_gto('GTOval', pts))
print(f"(c) HCl LDA/cc-pVDZ, R = {bond} bohr, {mol.nao} functions, E = {Etot:.6f} Ha")
pts = np.random.default_rng(1).normal(size=(200, 3)) + np.array([0, 0, 1.0])
base = None
for g in gammas:
    bas = {el: [[sh[0]] + [[p[0]*g**2] + list(p[1:]) for p in sh[1:]] for sh in shells]
           for el, shells in mol._basis.items()}
    mg = molecule(g, bas)
    assert np.allclose(dens(mg, pts), g**3*dens(mol, g*pts), rtol=1e-9, atol=1e-13)
    S = mg.intor('int1e_ovlp')
    assert np.allclose(dm @ S @ dm, 2*dm, atol=1e-8)
    eri = mg.intor('int2e')
    Ts = np.sum(dm*mg.intor('int1e_kin'))
    U = 0.5*np.sum(dm*np.einsum('ijkl,kl->ij', eri, dm))
    Ex = -0.25*np.sum(dm*np.einsum('ijkl,jl->ik', eri, dm))
    grid = dft.gen_grid.Grids(mg)
    grid.level, grid.prune = 4, None
    grid.build()
    rho = np.maximum(dens(mg, grid.coords), 0)
    wr = grid.weights*rho
    Ne = wr.sum()
    xl = wr @ dft.libxc.eval_xc('LDA_X,', rho)[0]
    cl = wr @ dft.libxc.eval_xc(',LDA_C_PW', rho)[0]
    val = np.array([Ts, U, Ex, xl, cl])
    if base is None:
        base = val
    q = val/base
    assert close(q[0], g**2, 1e-9) and close(q[1], g, 1e-9) and close(q[2], g, 1e-9)
    assert close(Ne, 18, 1e-4) and close(q[3], g, 1e-4)   # quadrature on an unscaled radial rule
    assert g == 1.0 or not (close(q[4], g, 0.05) or close(q[4], 1, 0.05) or close(q[4], g**2, 0.05))
    print(f"HCl g={g}: R/g = {bond/g:.2f} bohr, N(grid) = {Ne:.4f}")
    print(f"  Ts = {Ts:.6f}, U = {U:.6f}, Ex = {Ex:.6f} Ha")
    print(f"  ExLDA = {xl:.4f}, EcLDA = {cl:.4f} Ha")
    print(f"  ratios: Ts {q[0]:.6f}, U {q[1]:.6f}, Ex {q[2]:.6f}, ExLDA {q[3]:.4f}, EcLDA {q[4]:.4f}")
print(f"HCl g=1: Ts = {base[0]*EV:.2f}, U = {base[1]*EV:.2f}, Ex = {base[2]*EV:.2f} eV")
print("tests ok")
```

It prints:

```
(a) one electron: N = 1 ; Ts = g**2/2 Ha; U = 5*g/16 Ha; Ex = -U
(b) Z = 4, delta = 1 /bohr; norms of u1, u2: 15.874508, 7.348469
exact eps1s = -6.125000, eps2s = -0.500000, gap = 5.625000 Ha
closed form g=1: Ts = 18.750000, U = 8.985732, Ex = -3.141016 Ha
closed form g=1: Ts = 510.213, U = 244.514, Ex = -85.471 eV
FD g=1.0: eps1s = -6.1249, eps2s = -0.5000, eps2p = -0.4258 Ha
FD g=0.5: eps1s = -1.5312, eps2s = -0.1250, eps2p = -0.1064 Ha
FD g=2.0: eps1s = -24.4980, eps2s = -1.9999, eps2p = -1.7031 Ha
search g=1.0: N = 4.000000, TW = 16.476050, Pauli = 2.273950 Ha
  Ts = 18.750000, U = 8.985732, Ex = -3.141016, gap = 5.625000 Ha
  ratios to g=1: Ts 1.000000, U 1.000000, Ex 1.000000
  Harriman start: T = 24.578602, exchange = -2.823592 Ha
search g=0.5: N = 4.000000, TW = 4.119013, Pauli = 0.568487 Ha
  Ts = 4.687500, U = 4.492866, Ex = -1.570508, gap = 1.406250 Ha
  ratios to g=1: Ts 0.250000, U 0.500000, Ex 0.500000
  Harriman start: T = 6.144650, exchange = -1.411796 Ha
search g=2.0: N = 4.000000, TW = 65.904200, Pauli = 9.095800 Ha
  Ts = 75.000000, U = 17.971463, Ex = -6.282031, gap = 22.500000 Ha
  ratios to g=1: Ts 4.000000, U 2.000000, Ex 2.000000
  Harriman start: T = 98.314406, exchange = -5.647184 Ha
(c) HCl LDA/cc-pVDZ, R = 2.4 bohr, 23 functions, E = -459.295828 Ha
HCl g=1.0: R/g = 2.40 bohr, N(grid) = 18.0000
  Ts = 459.558211, U = 210.707439, Ex = -27.872057 Ha
  ExLDA = -25.7046, EcLDA = -1.3810 Ha
  ratios: Ts 1.000000, U 1.000000, Ex 1.000000, ExLDA 1.0000, EcLDA 1.0000
HCl g=0.5: R/g = 4.80 bohr, N(grid) = 18.0000
  Ts = 114.889553, U = 105.353720, Ex = -13.936028 Ha
  ExLDA = -12.8523, EcLDA = -1.0869 Ha
  ratios: Ts 0.250000, U 0.500000, Ex 0.500000, ExLDA 0.5000, EcLDA 0.7871
HCl g=2.0: R/g = 1.20 bohr, N(grid) = 18.0000
  Ts = 1838.232842, U = 421.414878, Ex = -55.744113 Ha
  ExLDA = -51.4092, EcLDA = -1.7020 Ha
  ratios: Ts 4.000000, U 2.000000, Ex 2.000000, ExLDA 2.0000, EcLDA 1.2325
HCl g=1: Ts = 12505.22, U = 5733.64, Ex = -758.44 eV
tests ok
```
